# Why the LAPW linearization error grows with sphere radius: a program that tests the result

```python
"""LAPW linearization error in a sphere of constant potential (hartree units).
Result under test: error = W * C_l * (eps - E_l)**4 * R**6 to leading order in
E_l*R**2 and (eps - E_l)*R**2.  R: sphere radius, E_l: linearization energy,
eps: exact energy, W: fraction of the norm inside the sphere, a = l + 3/2.
Frozen interstitial wave:  C_l = 1/(4 a (a+1)^3 (a+2)(a+3)).
Complete interstitial set: C_l is multiplied by (a+1)/(2(a+2)).
A smaller sphere lowers this error but, around a nucleus, needs a higher
plane-wave cutoff."""
import numpy as np
from numpy.polynomial import Polynomial
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.special import eval_jacobi, spherical_jn

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def c_frozen(l):
    a = l + 1.5
    return 1 / (4 * a * (a + 1)**3 * (a + 2) * (a + 3))


def c_relaxed(l):
    a = l + 1.5
    return c_frozen(l) * (a + 1) / (2 * (a + 2))


def gauss(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def sphere_error(l, radius, eps, e_lin):
    """Rayleigh quotient of the matched linearized function, minus eps.
    The logarithmic derivative at the sphere is held at its exact value."""
    k, kap = np.sqrt(2 * e_lin), np.sqrt(2 * eps)

    def u_and_udot(r):
        return (spherical_jn(l, k * r),
                r * spherical_jn(l, k * r, derivative=True) / k)

    x = k * radius
    j = spherical_jn(l, x)
    dj = spherical_jn(l, x, derivative=True)
    d2j = -2 * dj / x - (1 - l * (l + 1) / x**2) * j
    u, ud = u_and_udot(radius)
    match = np.array([[u, ud], [k * dj, dj / k + radius * d2j]])
    target = [spherical_jn(l, kap * radius),
              kap * spherical_jn(l, kap * radius, derivative=True)]
    ca, cb = np.linalg.solve(match, target)
    r, w = gauss(0, radius, 40)
    u, ud = u_and_udot(r)
    t = ca * u + cb * ud
    # (H - E_l) udot = u, hence H t = E_l t + cb u
    return e_lin - eps + cb * np.sum(w * r**2 * t * u) / np.sum(w * r**2 * t**2)


def radial_pair(charge, e_lin):
    """Power series of P = r*u and dP/dE for the potential -charge/r, l = 0."""
    c, d = np.zeros(70), np.zeros(70)
    c[1] = 1.0
    for n in range(1, 69):
        f = n * (n + 1)
        c[n + 1] = (-2 * charge * c[n] - 2 * e_lin * c[n - 1]) / f
        d[n + 1] = (-2 * charge * d[n] - 2 * e_lin * d[n - 1]
                    - 2 * c[n - 1]) / f
    return Polynomial(c), Polynomial(d)


def sine_set(count, cell):
    """Spherical waves sin(K r), K = n*pi/cell: s-wave part of plane waves."""
    k = np.arange(1, count + 1)[:, None] * np.pi / cell
    return lambda r: (np.sin(k * r), k * np.cos(k * r))


def polynomial_set(count, radius, cell):
    """Nearly complete exterior set: polynomials that vanish at the cell edge.
    Two functions carry value and slope at the sphere, the rest carry none."""
    length = cell - radius

    def functions(r):
        s = 2 * (r - radius) / length - 1
        val = [cell - r, (cell - r) * (r - radius)]
        der = [-np.ones_like(r), cell + radius - 2 * r]
        envelope = (1 - s) * (1 + s)**2
        d_envelope = -(1 + s)**2 + 2 * (1 - s) * (1 + s)
        for n in range(count):
            p = eval_jacobi(n, 2, 4, s)
            dp = (n + 7) / 2 * eval_jacobi(n - 1, 3, 5, s) if n else 0 * s
            val.append(envelope * p)
            der.append((d_envelope * p + envelope * dp) * 2 / length)
        return np.array(val), np.array(der)
    return functions


def lapw_energy(radius, cell, charge, e_lin, exterior):
    """Lowest s level; value and slope of each basis function match at R."""
    p, q = radial_pair(charge, e_lin)
    dp, dq = p.deriv(), q.deriv()
    v, s = exterior(np.array([radius]))
    match = np.array([[p(radius), q(radius)], [dp(radius), dq(radius)]])
    coef = np.linalg.solve(match, np.array([v[:, 0], s[:, 0]])).T
    r_in, w_in = gauss(0, radius, 60)
    r_out, w_out = gauss(radius, cell, 180)
    v_out, d_out = exterior(r_out)
    val = np.hstack([coef @ np.array([p(r_in), q(r_in)]), v_out])
    der = np.hstack([coef @ np.array([dp(r_in), dq(r_in)]), d_out])
    r, w = np.hstack([r_in, r_out]), np.hstack([w_in, w_out])
    norm = np.sqrt(np.sum(w * val**2, axis=1))[:, None]
    val, der = val / norm, der / norm
    overlap = (val * w) @ val.T
    ham = 0.5 * (der * w) @ der.T - (val * (w * charge / r)) @ val.T
    sval, svec = eigh(overlap)
    keep = sval > 1e-11
    x = svec[:, keep] / np.sqrt(sval[keep])
    return eigh(x.T @ ham @ x, eigvals_only=True)[0]


# Coefficients and powers, from the Rayleigh quotient with Bessel functions
print("Coefficients (dimensionless): l, frozen, relaxed, quotient/frozen law")
for l in range(3):
    ratio = sphere_error(l, 1.0, 0.12, 0.02) / (c_frozen(l) * 0.1**4)
    assert abs(ratio - 1) < 0.03
    # relaxed coefficient: minimize the kinetic form with only the value fixed
    r, w = gauss(0, 1, 30)

    def kinetic(f, g):
        return 0.5 * np.sum(w * (r**2 * f.deriv()(r) * g.deriv()(r)
                                 + l * (l + 1) * f(r) * g(r)))
    x = Polynomial([0, 1])
    h, g = x**(l + 2) - x**l, x**(l + 4) - x**l
    minimum = kinetic(g, g) - kinetic(g, h)**2 / kinetic(h, h)
    direct = minimum * (2*l + 3) / (2 * (2*l + 3) * (2*l + 5))**2
    assert abs(direct / c_relaxed(l) - 1) < 1e-8
    print(f"  {l}  {c_frozen(l):.4e}  {c_relaxed(l):.4e}  {ratio:.4f}")
power_e = np.log2(sphere_error(0, 1, 0.22, 0.02) / sphere_error(0, 1, 0.12, 0.02))
power_r = np.log2(sphere_error(0, 1, 0.12, 0.02) / sphere_error(0, 0.5, 0.12, 0.02))
assert abs(power_e - 4) < 0.06 and abs(power_r - 6) < 0.06
print(f"Measured power of (eps-E_l), l=0: {power_e:.3f}")
print(f"Measured power of R per unit charge, l=0: {power_r:.3f}")

# Free s electron in a spherical cell: the exact state is sin(pi r/cell)
cell, e_lin = 4.0, 0.1
kappa = np.pi / cell
eps = kappa**2 / 2
delta = eps - e_lin


def sphere_weight(radius):
    return radius / cell - np.sin(2 * kappa * radius) / (2 * kappa * cell)


def free_errors(radius):
    """Computed errors: interstitial wave frozen, and nearly complete set."""
    return (lapw_energy(radius, cell, 0, e_lin, sine_set(1, cell)) - eps,
            lapw_energy(radius, cell, 0, e_lin,
                        polynomial_set(40, radius, cell)) - eps)


print(f"Free-electron cell radius: {cell:.1f} bohr; E_l = {e_lin:.2f} hartree")
print(f"Exact energy {eps:.6f} hartree; eps-E_l = {delta:.6f} hartree")
print("R (bohr), W, frozen error, frozen law, relaxed error, relaxed law (hartree)")
frozen, relaxed = {}, {}
for radius in (1.0, 1.5, 2.0, 2.5):
    weight = sphere_weight(radius)
    scale = weight * delta**4 * radius**6
    frozen[radius], relaxed[radius] = free_errors(radius)
    law_f, law_r = c_frozen(0) * scale, c_relaxed(0) * scale
    if radius == 1.0:
        assert abs(frozen[radius] / law_f - 1) < 0.06
    print(f"  {radius:.1f}  {weight:.4f}  {frozen[radius]:.3e}  {law_f:.3e}"
          f"  {relaxed[radius]:.3e}  {law_r:.3e}")

# Small-sphere limit of the relaxed law: its corrections start at order R^2,
# so doubling R^2 doubles them and 2*ratio(R) - ratio(sqrt(2) R) removes them
root2 = np.sqrt(2.0)
ratio_1 = relaxed[1.0] / (c_relaxed(0) * sphere_weight(1.0) * delta**4)
ratio_2 = free_errors(root2)[1] / (c_relaxed(0) * sphere_weight(root2)
                                   * delta**4 * root2**6)
limit = 2 * ratio_1 - ratio_2
print(f"Relaxed error/law: R = 1 bohr {ratio_1:.4f}, R = {root2:.3f} bohr "
      f"{ratio_2:.4f}, R^2 part removed {limit:.4f}")
print(f"W at R = 1 bohr over its R^3 limit: "
      f"{sphere_weight(1.0) / (2 * kappa**2 / (3 * cell)):.4f}")
assert abs(ratio_1 - 1) < abs(ratio_2 - 1)
assert abs(limit - 1) < 0.05  # fourth-order terms and finite exterior basis

frozen_half = lapw_energy(0.5, cell, 0, e_lin, sine_set(1, cell)) - eps
total_power = np.log2(frozen[1.0] / frozen_half)
assert abs(total_power - 9) < 0.25
print(f"Power of R in the total frozen error, R = 0.5 to 1 bohr: {total_power:.3f}")
print(f"R = 2 bohr: frozen {frozen[2.0]*HARTREE_EV*1e3:.3f} meV, "
      f"relaxed {relaxed[2.0]*HARTREE_EV*1e3:.3f} meV")
print("R = 2 bohr, adding spherical waves: number, K_max*R, error (hartree)")
previous = np.inf
for count in (1, 2, 3, 5):
    error = lapw_energy(2.0, cell, 0, e_lin, sine_set(count, cell)) - eps
    assert relaxed[2.0] < error <= previous + 1e-12
    previous = error
    print(f"  {count}  {count*kappa*2:.2f}  {error:.3e}")

# Coulomb 1s state: basis cost at E_l = exact energy, then the error at shifted
# E_l.  The latter is mostly linearization error; the finite exterior set
# accounts for about 2%, 4% and 8% of it at R = 1.6, 0.8 and 0.4 bohr
charge, big_cell, target, shift = 2.0, 8.0, 1e-4, 0.5
exact = -charge**2 / 2
print(f"Coulomb model: Z = {charge:.0f}, cell radius {big_cell:.0f} bohr, "
      f"exact energy {exact:.1f} hartree")
print(f"Basis target {target:.0e} hartree at E_l = exact energy; "
      f"E_l shifted by {shift:.1f} hartree for the last column")
print("R (bohr), waves needed, K_max (1/bohr), K_max*R, error at shifted E_l (hartree)")
cutoffs, lin_errors = [], []
for radius in (1.6, 0.8, 0.4):
    needed = None
    for count in range(1, 81):
        trial = lapw_energy(radius, big_cell, charge, exact,
                            sine_set(count, big_cell))
        if trial - exact < target:
            needed = count
            break
    assert needed is not None
    cutoffs.append(needed * np.pi / big_cell)
    lin_errors.append(lapw_energy(radius, big_cell, charge, exact + shift,
                                  polynomial_set(40, radius, big_cell)) - exact)
    print(f"  {radius:.1f}  {needed}  {cutoffs[-1]:.3f}  {cutoffs[-1]*radius:.2f}"
          f"  {lin_errors[-1]:.3e}")
assert cutoffs[0] < cutoffs[1] < cutoffs[2] and cutoffs[2] > 1.5 * cutoffs[0]
assert lin_errors[0] > lin_errors[1] > lin_errors[2] > 0

# Explicit count of plane waves in a cubic cell at fixed K_max*R
edge, product = 10.0, 8.0
print(f"Cubic cell edge {edge:.0f} bohr, K_max*R = {product:.0f}: "
      "R (bohr), counted waves, volume formula")
m = np.arange(-15, 16)
g2 = (2 * np.pi / edge)**2 * (m[:, None, None]**2 + m[:, None]**2 + m**2)
for radius in (2.5, 2.0):
    cutoff = product / radius
    counted = int(np.sum(g2 <= cutoff**2))
    estimate = edge**3 * cutoff**3 / (6 * np.pi**2)
    assert abs(counted / estimate - 1) < 0.10  # lattice-shell fluctuations
    print(f"  {radius:.1f}  {counted}  {estimate:.1f}")
shrink = 2.0 / 2.5
print(f"Scaling factors for R -> {shrink:.1f} R at fixed K_max*R:")
print(f"  error per unit charge {shrink**6:.3f}, total s error at small R {shrink**9:.3f}")
print(f"  plane waves {shrink**-3:.3f}, dense diagonalization {shrink**-9:.2f}")
print("all assertions hold")
```

Output:

```
Coefficients (dimensionless): l, frozen, relaxed, quotient/frozen law
  0  6.7725e-04  2.4187e-04  1.0089
  1  9.4237e-05  3.6648e-05  1.0073
  2  2.1926e-05  8.9697e-06  1.0055
Measured power of (eps-E_l), l=0: 4.002
Measured power of R per unit charge, l=0: 6.010
Free-electron cell radius: 4.0 bohr; E_l = 0.10 hartree
Exact energy 0.308425 hartree; eps-E_l = 0.208425 hartree
R (bohr), W, frozen error, frozen law, relaxed error, relaxed law (hartree)
  1.0  0.0908  1.209e-07  1.161e-07  4.524e-08  4.147e-08
  1.5  0.2625  4.173e-06  3.821e-06  1.619e-06  1.365e-06
  2.0  0.5000  4.752e-05  4.090e-05  1.959e-05  1.461e-05
  2.5  0.7375  2.875e-04  2.301e-04  1.293e-04  8.219e-05
Relaxed error/law: R = 1 bohr 1.0909, R = 1.414 bohr 1.1659, R^2 part removed 1.0160
W at R = 1 bohr over its R^3 limit: 0.8836
Power of R in the total frozen error, R = 0.5 to 1 bohr: 8.910
R = 2 bohr: frozen 1.293 meV, relaxed 0.533 meV
R = 2 bohr, adding spherical waves: number, K_max*R, error (hartree)
  1  1.57  4.752e-05
  2  3.14  3.896e-05
  3  4.71  3.098e-05
  5  7.85  2.413e-05
Coulomb model: Z = 2, cell radius 8 bohr, exact energy -2.0 hartree
Basis target 1e-04 hartree at E_l = exact energy; E_l shifted by 0.5 hartree for the last column
R (bohr), waves needed, K_max (1/bohr), K_max*R, error at shifted E_l (hartree)
  1.6  10  3.927  6.28  5.279e-03
  0.8  20  7.854  6.28  1.311e-05
  0.4  34  13.352  5.34  3.364e-08
Cubic cell edge 10 bohr, K_max*R = 8: R (bohr), counted waves, volume formula
  2.5  515  553.3
  2.0  1045  1080.8
Scaling factors for R -> 0.8 R at fixed K_max*R:
  error per unit charge 0.262, total s error at small R 0.134
  plane waves 1.953, dense diagonalization 7.45
all assertions hold
```
